# Built-in fields in a polar superlattice with equal layers

**Question.** An undoped superlattice repeats two layers, a well w and a barrier b, stacked along the polar axis $z$. In one period the well occupies $0<z<L$ and the barrier $L<z<2L$, with $L=2.0$ nm. The layers are wide and uniform in the plane. Both have relative permittivity $\varepsilon_r=9$. Their polarizations at zero field differ by

$$\Delta P=P_b-P_w=0.08\ \mathrm{C/m^2}.$$

The direction of $z$ is chosen so that $\Delta P>0$. This difference includes the spontaneous polarization and the piezoelectric part due to misfit strain. Take $\varepsilon_0=8.854\times10^{-12}$ F/m, and let $e>0$ be the elementary charge.

## Part (a)

*Derive the relation between the fields in the two layers. Allow for different absolute permittivities $\varepsilon_w,\varepsilon_b$ and for a free sheet charge $\sigma$ at the well-to-barrier interface, balanced by $-\sigma$ at the other interface.*

**Answer.** The displacement in layer $i$ is $D_i=\varepsilon_iE_i+P_i$. The term $\varepsilon_iE_i$ contains the linear response to the field, and $P_i$ is what remains at zero field. Inside a layer there is no free charge, so $dD/dz=0$. Since $\varepsilon_i$ and $P_i$ are constant there, $E_i$ is constant too.

At $z=L$ Gauss's law gives $D_b-D_w=\sigma$, or

$$\varepsilon_bE_b+P_b-\varepsilon_wE_w-P_w=\sigma .$$

Moving the fields to one side gives

$$\varepsilon_wE_w-\varepsilon_bE_b=\Delta P-\sigma. \tag{1}$$

At the barrier-to-well interface $D_w-D_b=-\sigma$, which is the same equation. A polarization common to both layers cancels.

The bound charge of the zero-field polarization is minus its step along $z$. It is $-\Delta P$ at $z=L$ and $+\Delta P$ at $z=0$ and $z=2L$. In number it is

$$\frac{\Delta P}{e}=4.99\times10^{13}\ \mathrm{cm^{-2}}.$$

## Part (b)

*The voltage per period is defined as $U=E_wL_w+E_bL_b$. Find both fields for general thicknesses $L_w,L_b$. Then evaluate them for the superlattice of the question with $U=0$ and $\sigma=0$. What changes if the barrier alone is made twice as thick?*

**Answer.** The definition of $U$ gives $E_b=(U-E_wL_w)/L_b$. Inserting this in (1) and multiplying by $L_b$,

$$\varepsilon_wL_bE_w-\varepsilon_bU+\varepsilon_bL_wE_w=(\Delta P-\sigma)L_b .$$

Hence

$$E_w=\frac{(\Delta P-\sigma)L_b+\varepsilon_bU}{\varepsilon_wL_b+\varepsilon_bL_w}. \tag{2}$$

For the barrier, put (2) into $E_bL_b=U-E_wL_w$ over the common denominator:

$$E_bL_b=\frac{U(\varepsilon_wL_b+\varepsilon_bL_w)-(\Delta P-\sigma)L_bL_w-\varepsilon_bL_wU}{\varepsilon_wL_b+\varepsilon_bL_w}.$$

The terms in $\varepsilon_bL_wU$ cancel, and division by $L_b$ leaves

$$E_b=\frac{-(\Delta P-\sigma)L_w+\varepsilon_wU}{\varepsilon_wL_b+\varepsilon_bL_w}. \tag{3}$$

With $L_w=L_b=L$, $\varepsilon_w=\varepsilon_b=\varepsilon_0\varepsilon_r$ and $U=\sigma=0$, the thickness cancels:

$$E_w=+F,\qquad E_b=-F,\qquad F=\frac{\Delta P}{2\varepsilon_0\varepsilon_r}. \tag{4}$$

The numbers give

$$F=\frac{0.08}{2\times9\times8.854\times10^{-12}}\ \mathrm{V/m}=5.02\times10^{8}\ \mathrm{V/m}=5.02\ \mathrm{MV/cm}.$$

The well field points along $+z$, from the positive bound sheet at $z=0$ to the negative one at $z=L$. The barrier field is opposite.

If the barrier is 4.0 nm thick and the well stays at 2.0 nm, (2) and (3) give

$$E_w=\frac{\Delta P}{\varepsilon_0\varepsilon_r}\,\frac{2}{3}=6.69\ \mathrm{MV/cm},\qquad E_b=-\frac{\Delta P}{\varepsilon_0\varepsilon_r}\,\frac{1}{3}=-3.35\ \mathrm{MV/cm}.$$

The jump of the field is unchanged, but the thinner layer needs the larger field for the voltages to cancel. In the limit of a very thick barrier at $U=0$, the well field tends to $\Delta P/\varepsilon_w$ and the barrier field to zero.

## Part (c)

*A finite stack of the same equal layers is embedded in thick well material. The field in this cladding is zero, and there is no free charge. Find the fields in the stack, and explain what the condition $U=0$ adds.*

**Answer.** Start in the cladding, where $E=0$. On entering a barrier, (1) with $E_w=0$ gives

$$E_b=-\frac{\Delta P}{\varepsilon_0\varepsilon_r}=-10.04\ \mathrm{MV/cm}.$$

On leaving it the field returns to zero. Every well is therefore field-free, and every barrier carries the full jump. Averaged over one full period, the field is half the barrier field, $-5.02$ MV/cm.

The absence of free charge is an assumption here, and it limits the number of barriers. Each barrier drops 2.0 V, and the drops add up. With two barriers the total of 4.0 V already exceeds the 3.4 V that corresponds to the gap of the well material. In equilibrium, electrons would then pass from the valence band of one cladding to the conduction band of the other, and their charge would weaken the barrier fields.

Outside charges, for instance on electrodes, can add the same displacement to every layer. With equal permittivities this adds a uniform field. Zero voltage per period requires an addition of $+5.02$ MV/cm, which gives

$$E_w=0+5.02=5.02\ \mathrm{MV/cm},\qquad E_b=-10.04+5.02=-5.02\ \mathrm{MV/cm}.$$

The same addition would appear in any cladding between the stack and these charges, and a thick cladding could not sustain it: 5.02 MV/cm drops the gap voltage of 3.4 V within 6.8 nm. The outside charges must therefore sit close to the stack. The interfaces thus fix the difference of the two fields, and the voltage condition fixes their mean. A superlattice described by $\Delta P$ and $\varepsilon_r$ alone does not have a determined pair of fields.

## Part (d)

*Find the potential drop across a layer. Explain why a thick layer cannot remain free of charge, and estimate the thickness at which this happens. Use a well gap $E_g=3.4$ eV, conduction and valence offsets $\Delta E_c=1.9$ eV and $\Delta E_v=0.8$ eV, and masses $m_e=0.2\,m_0$ and $m_h=2.0\,m_0$ in both layers. These are rough values for GaN wells and AlN barriers.*

**Answer.** The drop is $FL=0.502\ \mathrm{V/nm}\times2.0\ \mathrm{nm}=1.004$ V. An electron's potential energy is $-e\phi$, and $d\phi/dz=-E$, so its slope is $+eE$. In the well both band edges rise by $eFL$ between $z=0$ and $z=L$. The conduction edge is lowest at $z=0$, and the valence edge is highest at $z=L$. These extremes are separated by $E_g-eFL$.

If confinement is ignored, the separation vanishes at

$$L=\frac{E_g}{eF}=\frac{3.4}{0.502}\ \mathrm{nm}=6.8\ \mathrm{nm}.$$

Confinement raises both carrier energies and so delays the closing. In the effective-mass approximation, each carrier obeys

$$-\frac{\hbar^2}{2m}\psi''+V\psi=\epsilon\psi .$$

Measure electron energies upward from the well's conduction edge at $z=0$, and hole energies downward from its valence edge there. Then

$$V_e=\begin{cases}eFz&\text{well}\\ \Delta E_c+eF(2L-z)&\text{barrier}\end{cases},\qquad
V_h=\begin{cases}-eFz&\text{well}\\ \Delta E_v-eF(2L-z)&\text{barrier.}\end{cases}$$

Let $e_1$ and $h_1$ be the lowest levels with $\psi$ periodic over $2L$. The energy needed to create a separated electron and hole, without their mutual attraction, is

$$E_{\rm eff}=E_g+e_1+h_1 .$$

Replacing $\psi''$ by second differences on 400 points turns each equation into a matrix eigenvalue problem. For $L=2.0$ nm the lowest eigenvalues are $e_1=0.70$ eV and $h_1=-0.69$ eV, so

$$E_{\rm eff}=3.4+0.70-0.69=3.41\ \mathrm{eV}.$$

Doubling the number of points changes this by less than 0.005 eV. The hole level is negative because it includes the drop of 1.00 eV; relative to the hole's potential minimum at $z=L$ it is about $+0.31$ eV. The confinement energies thus sum to about 1.0 eV and nearly cancel the drop.

While $E_{\rm eff}>0$, transferring an electron from the valence to the conduction band costs energy, and the ground state of this model has no free charge. Repeating the calculation at fixed $F$ for thicker layers, with $L_w=L_b$, gives $E_{\rm eff}=0$ at $L=8.8$ nm. Beyond this thickness electrons collect near $z=0$ and holes near $z=L$. If they are treated as sheets at the interfaces, the holes make $\sigma$ positive, and (2) shows that the well field falls. Formula (4) then no longer applies, although its electrostatics contains no thickness.

## Part (e)

*Estimate how the field changes for each of the following, taken separately: (i) permittivities 10 in the well and 8.5 in the barrier; (ii) the converse piezoelectric effect; (iii) interfaces graded linearly over 0.5 nm; (iv) $10^{12}$ cm$^{-2}$ separated electron–hole pairs; (v) a residual voltage of 0.1 V per period. For (ii) use the rough values $e_{33}=0.8$ C/m² in the well and 1.5 C/m² in the barrier, and $c_{33}=390$ GPa in both.*

**Answer.** (i) For equal layers and $U=\sigma=0$, (2) and (3) give opposite fields of magnitude $\Delta P/(\varepsilon_w+\varepsilon_b)$. The sum of relative permittivities rises from 18 to 18.5, and the field becomes 4.88 MV/cm, a change of $-2.7\%$. The magnitudes stay equal even though the permittivities differ, because equal thickness and zero voltage require it.

(ii) The field strains each layer. Let $S$ be the additional axial strain, with the in-plane lattice held fixed. The crystal is free to expand along $z$, so the additional axial stress vanishes:

$$c_{33}S-e_{33}E=0\quad\Rightarrow\quad S=\frac{e_{33}E}{c_{33}}.$$

This strain adds $e_{33}S$ to the polarization:

$$D=\varepsilon E+e_{33}S+P=\left(\varepsilon+\frac{e_{33}^2}{c_{33}}\right)E+P .$$

The permittivity is therefore increased by $e_{33}^2/c_{33}$. The additions are $0.8^2/(390\times10^9)=1.6\times10^{-12}$ F/m in the well and $1.5^2/(390\times10^9)=5.8\times10^{-12}$ F/m in the barrier. Hence

$$F=\frac{0.08}{(159.4+1.6+5.8)\times10^{-12}}\ \mathrm{V/m}\approx4.80\ \mathrm{MV/cm},$$

a change of $-4.4\%$ relative to (4). The correction applies if the value 9 was defined at fixed strain. If it was defined with axial stress and in-plane lattice fixed, the effect is already included. The barrier's strain has magnitude $0.18\%$. Its sign depends on $e_{33}$ counted along $z$. In GaN/AlN the choice $\Delta P>0$ makes $z$ point along $[000\bar1]$, opposite to the direction for which the positive values of $e_{33}$ are quoted. Along $z$ both coefficients are then negative, and the barrier, where $E<0$, expands. The field is unaffected, since only $e_{33}^2$ enters it. The small change of thickness has been neglected in the voltage condition.

(iii) With uniform $\varepsilon$ and no free charge, $D=\varepsilon E(z)+P(z)$ is constant throughout the period. Averaging over the period with $U=0$ gives $D=\langle P\rangle$, so

$$E(z)=\frac{\langle P\rangle-P(z)}{\varepsilon}.$$

Grades centred on the interfaces leave $\langle P\rangle=P_w+\Delta P/2$. The field on the plateau between them therefore stays at 5.02 MV/cm. What changes is the potential drop. For grade width $g\le L$, the plateau has length $L-g$. On either side is half a grade, of length $g/2$, with mean field $F/2$:

$$F(L-g)+2\,\frac g2\,\frac F2=F\left(L-\frac g2\right)=0.502\times1.75\ \mathrm{V}=0.878\ \mathrm{V}.$$

The drop falls by one eighth relative to abrupt interfaces.

(iv) Treat the holes as a sheet at $z=L$ and the electrons as a sheet at $z=0$. Then $\sigma=e\times10^{16}\ \mathrm{m^{-2}}=0.0016$ C/m². Since the field is proportional to $\Delta P-\sigma$, it falls by 2% to 4.92 MV/cm. For the mean field of the well this is an upper estimate: carriers spread over the well are separated by less than $L$ on average, and lower the mean field less. The field is then no longer uniform across the well.

(v) For equal permittivities and thicknesses, the voltage term in both (2) and (3) is

$$\frac{\varepsilon U}{2\varepsilon L}=\frac{U}{2L}=\frac{0.1\ \mathrm V}{4.0\ \mathrm{nm}}=0.25\ \mathrm{MV/cm}.$$

It has the same sign in both layers. The fields become $+5.27$ and $-4.77$ MV/cm. A voltage therefore makes the magnitudes unequal, while changes (i) and (ii) alter them together.

## Part (f)

*Bulk GaN breaks down at roughly 3.3 MV/cm. Does this rule out the field found in part (b)? Consider also interband tunnelling and thermal carriers at 500 K, taking the gap to be 0.1 eV smaller when hot.*

**Answer.** The field is 1.52 times the rough bulk breakdown value. Avalanche breakdown, however, needs carriers that gain enough energy to create further pairs, and the field here reverses every 2 nm.

The highest point of the conduction edge is on the barrier side of $z=L$, and the lowest is at $z=0$ in the well. An electron starting at rest at the highest point can gain at most

$$\Delta E_c+eFL=1.9+1.00=2.90\ \mathrm{eV}.$$

This is below the well gap of 3.4 eV. It is also below the pair energy $E_{\rm eff}=3.41$ eV, even before allowing for the energy $e_1$ that the original electron must retain. A hole can gain at most $\Delta E_v+eFL=1.80$ eV, which is also too little. At zero net voltage, carriers starting near the band edges therefore cannot sustain an avalanche in this model. For thicker layers at the same $F$ the possible gain rises while $E_{\rm eff}$ falls, so the comparison must be repeated for each thickness. The margin is small: at $L=3$ nm the bound $\Delta E_c+eFL=1.9+1.51=3.41$ eV already reaches the well gap. The argument does not cover breakdown through defects or electrons injected with high energy.

Elastic interband tunnelling requires a filled valence state at the same energy as an empty conduction state. Because $E_{\rm eff}>0$ and the potential is periodic, the ideal superlattice has none. A residual voltage changes this, because its tilt accumulates. At 0.1 V per period the tilt exceeds the effective gap after about 34 periods, and tunnelling across that distance becomes energetically allowed. Its rate is a separate question.

For thermal carriers, keep one subband per band and use the same masses for motion in the plane. With spin included, the two-dimensional density of states is $m/(\pi\hbar^2)$. If $\mu$ lies many $k_BT$ from both levels, integration of the Boltzmann factor gives

$$n=\frac{m_ek_BT}{\pi\hbar^2}e^{-(E_1-\mu)/k_BT},\qquad
p=\frac{m_hk_BT}{\pi\hbar^2}e^{-(\mu-H_1)/k_BT},$$

where $E_1$ and $H_1$ are the electron and valence levels on a common electron-energy scale. Their separation is the hot effective gap, $E_1-H_1=3.41-0.1=3.31$ eV. Multiplying the two densities removes $\mu$, and neutrality requires $n=p$. Thus

$$n=\frac{k_BT\sqrt{m_em_h}}{\pi\hbar^2}\,e^{-(E_1-H_1)/2k_BT}=2.4\times10^{-4}\ \mathrm{cm^{-2}}.$$

Compared with the bound charge of $5\times10^{13}$ cm$^{-2}$, this is negligible. Dopants, defects and illumination can supply far more carriers than this intrinsic estimate. Their charge can be described by $\sigma$ only if it forms balanced sheets at the interfaces; otherwise Gauss's law must be solved with the actual charge distribution.

**Comparison with real layers.** The parameters are rough values in the regime of short-period GaN/AlN superlattices. The polarization difference depends on how misfit strain is shared between the layers. At fixed permittivity the field is proportional to it, so a 10% error in $\Delta P$ gives a 10% error in $F$. For equal layers the field depends on the permittivities only through their sum. The larger sum of part (e)(i) and the converse piezoelectric effect together lower the field by about 7% for the values used here. Zero net voltage need not hold in a device, because surfaces, doped contacts and applied bias all affect it. In the idealized charge-free stack of part (c), where that condition is dropped, the well field is zero instead of 5.02 MV/cm. The level calculation also neglects nonparabolicity, valence-band mixing and electron–hole attraction, so the thickness of 8.8 nm is an estimate. It also keeps $\Delta P$ fixed, whereas GaN and AlN differ in lattice constant by about 2.4%, and layers this thick are likely to relax in part, which changes the piezoelectric part of $\Delta P$.

## Computed results

```
Polarization difference: 0.08 C/m2
Polarization difference: 8.0 uC/cm2
Relative permittivity: 9.0
Thickness of each layer: 2.0 nm
Vacuum permittivity: 8.85419e-12 F/m
Well field: 5.020 MV/cm
Barrier field: -5.020 MV/cm
Field magnitude: 5.0196e+08 V/m
Bound charge / e: 4.993e+13 cm^-2
Potential drop per layer: 1.004 V
Clad stack, well field: 0.000 MV/cm (magnitude)
Clad stack, barrier field: -10.039 MV/cm
Clad stack, mean field: -5.020 MV/cm
Barrier doubled, well field: 6.693 MV/cm
Barrier doubled, barrier field: -3.346 MV/cm
Well gap (rough input): 3.4 eV
Conduction offset (rough input): 1.9 eV
Valence offset (rough input): 0.8 eV
Electron mass (rough input): 0.2 m0
Hole mass (rough input): 2.0 m0
Electron level e1: 0.70 eV
Hole level h1, drop included: -0.69 eV
Effective gap: 3.41 eV
Gap-closing thickness, no confinement: 6.8 nm
Gap-closing thickness, confined: 8.8 nm
Unequal permittivity, well (rough): 10.0
Unequal permittivity, barrier (rough): 8.5
Field with unequal permittivity: 4.884 MV/cm
Change from unequal permittivity: -2.7 %
e33 well (rough input): 0.8 C/m2
e33 barrier (rough input): 1.5 C/m2
c33 both layers (rough input): 390 GPa
Field with converse piezo effect: 4.797 MV/cm
Change from converse piezo effect: -4.4 %
Barrier strain from field: -0.18 %
Interface grade width: 0.5 nm
Graded interfaces, plateau field: 5.020 MV/cm
Graded interfaces, potential drop: 0.878 V
Separated carrier pairs: 1.0e+12 cm^-2
Field with separated pairs: 4.919 MV/cm
Residual voltage per period: 0.1 V
Residual voltage, well field: 5.270 MV/cm
Residual voltage, barrier field: -4.770 MV/cm
GaN bulk breakdown field (rough): 3.3 MV/cm
Field / bulk breakdown field: 1.52
Largest electron energy gain: 2.90 eV
Working temperature: 500 K
Gap reduction when hot (rough): 0.1 eV
Intrinsic sheet density when hot: 2.4e-04 cm^-2
```
